# How a One Percent Capacitance Error Grows in Subgap Density Extraction: a program that tests the result

```python
# Result under test: for an insulator Ci in series with a semiconductor Cs,
# a relative error eps in the measured C gives in the extracted Cs the error
#   eps/(1 - x - x*eps),  x = C/Ci,  or eps/(1-x) to first order (20*eps at x=0.95).
# Example: monolayer MoS2 with an exponential tail of traps, rough parameters.
# Energies in eV from the conduction band edge; densities per cm2 (and per eV);
# capacitances in F/cm2; mu is the Fermi level; kT the thermal energy in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import brentq
from scipy.special import expit

e = const.e
kT = const.k * 300.0 / e
x = 0.95
eps = 0.01

# Rough device and material parameters
t_ox_nm, k_ox = 30.0, 8.0
mass, valleys = 0.45, 2
tail_edge, tail_width = 5e13, 0.10
length_um, width_um = 5.0, 20.0
mobility = 10.0
frequency = 1e4
layer_nm, k_layer = 0.62, 6.0
barrier_eV, mass_ox = 2.5, 0.3
breakdown = 7.0
attempt_rate = 1e9

Ci = k_ox * const.epsilon_0 / (t_ox_nm * 1e-9) * 1e-4
band_dos = valleys * mass * const.m_e / (np.pi * const.hbar**2) * e * 1e-4

E_tail = np.linspace(-2.0, 0.0, 4001)
E_band = np.linspace(0.0, 1.2, 2401)
tail = tail_edge * np.exp(E_tail / tail_width)


def electrons(mu, kt=kT):
    """Trapped and free electrons per cm2, by quadrature."""
    trapped = simpson(tail * expit((mu - E_tail) / kt), x=E_tail)
    free = simpson(band_dos * expit((mu - E_band) / kt), x=E_band)
    return trapped, free


def broadened_dos(mu, kt=kT):
    """Thermally broadened trap and free densities per cm2 and eV."""
    f_t = expit((mu - E_tail) / kt)
    f_b = expit((mu - E_band) / kt)
    trap = simpson(tail * f_t * (1 - f_t) / kt, x=E_tail)
    free = simpson(band_dos * f_b * (1 - f_b) / kt, x=E_band)
    return trap, free


def gate_voltage(mu, kt=kT):
    return mu + e * sum(electrons(mu, kt)) / Ci


def solve_series(c, ci=1.0):
    """Cs from the voltage-sharing condition, solved numerically."""
    return brentq(lambda s: c / ci + c / s - 1.0, 1e-3, 1e5, xtol=1e-14)


def error_from_c(ratio, err):
    return err / (1 - ratio - ratio * err)


def error_from_ci(ratio, err):
    return -ratio * err / (1 - ratio + err)


# Error formulas against numerical solution of the series condition
for r in (0.3, 0.6, 0.9, 0.95):
    s0 = solve_series(r)
    h = 1e-5
    slope = (solve_series(r * (1 + h)) - solve_series(r * (1 - h))) / (2*h*s0)
    assert abs(slope * (1 - r) - 1) < 1e-5
    slope_i = (solve_series(r, 1 + h) - solve_series(r, 1 - h)) / (2*h*s0)
    assert abs(slope_i + r / (1 - r)) < 1e-5 * (1 + abs(slope_i))
    for err in (-0.02, -0.01, 0.01, 0.02):
        found = solve_series(r * (1 + err)) / s0 - 1
        assert abs(found - error_from_c(r, err)) < 1e-8
        found = solve_series(r, 1 + err) / s0 - 1
        assert abs(found - error_from_ci(r, err)) < 1e-8
common = solve_series(x * (1 + eps), 1 + eps) / solve_series(x) - 1
assert abs(common - eps) < 1e-9

# Divergence of the extraction
eps_limit = (1 - x) / x
assert solve_series(x * (1 + 0.999 * eps_limit)) > 900 * solve_series(x)

# Independent random errors, small enough for the first-order law
rng = np.random.default_rng(1)
sigma = 5e-4
c_s = x * (1 + sigma * rng.standard_normal(400000))
ci_s = 1 + sigma * rng.standard_normal(400000)
sampled = np.std(c_s * ci_s / (ci_s - c_s)) / solve_series(x) / sigma
gain = 1 / (1 - x)
random_factor = np.hypot(gain, gain - 1)
assert abs(sampled / random_factor - 1) < 0.01

# Bias point, then C from a small change of gate voltage
mu0 = brentq(lambda m: e * sum(broadened_dos(m)) / Ci - x / (1 - x), -0.5, 0.1)
V0 = gate_voltage(mu0)
dV = 1e-3
charges = []
for V in (V0 - dV, V0 + dV):
    m = brentq(lambda u: gate_voltage(u) - V, mu0 - 0.05, mu0 + 0.05,
               xtol=1e-14)
    charges.append(e * sum(electrons(m)))
C = (charges[1] - charges[0]) / (2 * dV)
assert abs(C / Ci - x) < 1e-5
Cs = Ci * solve_series(C / Ci)
trap0, free0 = broadened_dos(mu0)
assert abs(Cs / (e * (trap0 + free0)) - 1) < 1e-4
assert abs(free0 / (band_dos * expit(mu0 / kT)) - 1) < 1e-6

# One percent misreading, energy held at its true value
Cs_high = Ci * solve_series(C * (1 + eps) / Ci)
Cs_low = Ci * solve_series(C * (1 - eps) / Ci)
high, low = Cs_high / Cs - 1, Cs_low / Cs - 1
assert abs(high - error_from_c(x, eps)) < 1e-4
assert abs(low - error_from_c(x, -eps)) < 1e-4
trap_high = (Cs_high / e - free0) / trap0 - 1
trap_low = (Cs_low / e - free0) / trap0 - 1
leverage = (trap0 + free0) / trap0
assert abs(trap_high / (high * leverage) - 1) < 1e-3

# The same gain error over a whole sweep also shifts the energy axis
mus = np.linspace(-0.8, mu0, 601)
n_sweep = np.array([sum(electrons(m)) for m in mus])
cs_sweep = e * np.array([sum(broadened_dos(m)) for m in mus])
ratio_sweep = cs_sweep / (Ci + cs_sweep)
V_sweep = mus + e * n_sweep / Ci
mu_true = mus[0] + np.trapezoid(1 - ratio_sweep, V_sweep) \
    if hasattr(np, "trapezoid") else \
    mus[0] + np.trapz(1 - ratio_sweep, V_sweep)
integrate = np.trapezoid if hasattr(np, "trapezoid") else np.trapz
mu_label = mus[0] + integrate(1 - (1 + eps) * ratio_sweep, V_sweep)
assert abs(mu_true - mu0) < 1e-3
shift = mu_label - mu_true
shift_formula = -eps * e * (n_sweep[-1] - n_sweep[0]) / Ci
assert abs(shift / shift_formula - 1) < 2e-3
label = mu0 + shift
trap_label, free_label = broadened_dos(label)
trap_sweep = (Cs_high / e - free_label) / trap_label - 1

# Sizes of neglected effects
area_um2 = length_um * width_um
C_device_fF = C * area_um2 * 1e-8 * 1e15
fringe = 2 * (length_um + width_um) * t_ox_nm * 1e-3 / area_um2 / x
half_layer = (layer_nm / 2 / k_layer) / (t_ox_nm / k_ox)
plateau = e * band_dos / (Ci + e * band_dos) - 1
broadening = trap0 / (tail_edge * np.exp(mu0 / tail_width)) - 1
mass_effect = -0.1 * free0 / trap0
n_trap, n_free = electrons(mu0)
V_ox = e * (n_trap + n_free) / Ci
field = V_ox / (t_ox_nm * 1e-7) * 1e-6


def decay(z_nm):
    height = max(barrier_eV - mu0 - V_ox * z_nm / t_ox_nm, 0.0)
    return np.sqrt(2 * mass_ox * const.m_e * height * e) / const.hbar * 1e-9


log_tunnel = -2 * quad(decay, 0, t_ox_nm)[0] / np.log(10)

# Channel fed from both ends: resistive line of half the length
sheet_R = 1 / (e * n_free * mobility)
tau = sheet_R * C * (length_um * 1e-4 / 2)**2


def line_fraction(wt):
    s = np.sqrt(1j * wt)
    return (np.tanh(s) / s).real


wt_one = brentq(lambda w: line_fraction(w) - (1 - eps), 1e-2, 1.0)
Y, sections = 0j, 2000
for _ in range(sections):
    Y += 1j * wt_one / sections
    Y = 1 / (1 / sections + 1 / Y)
assert abs(Y.imag / wt_one - (1 - eps)) < 1e-4
f_one = wt_one / (2 * np.pi * tau)
emission = np.exp(-mu0 / kT) / attempt_rate

kT_hot = const.k * 350.0 / e
mu_hot = brentq(lambda m: gate_voltage(m, kT_hot) - V0, -0.5, 0.1)
cs_hot = e * sum(broadened_dos(mu_hot, kT_hot))
x_hot = cs_hot / (Ci + cs_hot)

print(f"insulator thickness {t_ox_nm:.0f} nm, permittivity {k_ox:.0f}")
print(f"mass {mass} m_e, valleys {valleys}, temperature 300 K")
print(f"tail density at band edge {tail_edge:.1e} /(eV cm2)")
print(f"tail width {tail_width:.2f} eV")
print(f"band density of states {band_dos:.3e} /(eV cm2)")
print(f"Ci = {Ci*1e6:.4f} uF/cm2")
print(f"simulated C = {C*1e6:.4f} uF/cm2, C/Ci = {C/Ci:.4f}")
print(f"Fermi level from band edge {mu0:.4f} eV")
print(f"Cs = {Cs*1e6:.3f} uF/cm2, Cs/Ci = {Cs/Ci:.3f}")
print(f"first-order factor for C: {gain:.2f}, for Ci: {1-gain:.2f}")
print(f"C read 1% high: Cs = {Cs_high*1e6:.3f} uF/cm2, {100*high:+.2f} %")
print(f"C read 1% low:  Cs = {Cs_low*1e6:.3f} uF/cm2, {100*low:+.2f} %")
print(f"Ci taken 1% high: Cs error {100*error_from_ci(x, eps):+.2f} %")
print(f"Ci taken 1% low:  Cs error {100*error_from_ci(x, -eps):+.2f} %")
print(f"C and Ci both 1% high: Cs error {100*common:+.2f} %")
print(f"random-error factor {random_factor:.2f}, sampled {sampled:.2f}")
print(f"extraction diverges at C error {100*eps_limit:+.2f} %")
print(f"total density Cs/e^2 = {Cs/e:.3e} /(eV cm2)")
print(f"free part {free0:.3e}, trap part {trap0:.3e} /(eV cm2)")
print(f"subtraction factor D/(D-D_free) = {leverage:.3f}")
print(f"trap density error, fixed energy: {100*trap_high:+.1f} % (C high)")
print(f"trap density error, fixed energy: {100*trap_low:+.1f} % (C low)")
print(f"energy shift, whole sweep 1% high: {1e3*shift:.2f} meV")
print(f"trap error at shifted label: {100*trap_sweep:+.1f} %")
print("--- neglected effects, at this gate voltage only ---")
print(f"channel {length_um:.0f} um x {width_um:.0f} um")
print(f"device C = {C_device_fF:.1f} fF, 1% of it = {eps*C_device_fF:.2f} fF")
print(f"fringe (border one oxide thickness wide): {100*fringe:.2f} % of C")
print(f"  Cs error if not removed: {100*error_from_c(x, fringe):+.1f} %")
print(f"film thickness {layer_nm} nm, permittivity {k_layer:.0f}")
print(f"half film left out: Ci too high by {100*half_layer:.2f} %")
print(f"  Cs error: {100*error_from_ci(x, half_layer):+.1f} %")
print(f"band plateau (non-interacting electrons) taken as Ci: Ci error {100*plateau:+.2f} %")
print(f"  Cs error: {100*error_from_ci(x, plateau):+.1f} %")
print(f"thermal broadening changes trap density by {100*broadening:+.1f} %")
print(f"mass taken 10% high: trap density {100*mass_effect:+.1f} %")
print(f"trapped {n_trap:.3e}, free {n_free:.3e} electrons/cm2")
print(f"insulator voltage {V_ox:.3f} V, field {field:.3f} MV/cm")
print(f"rough breakdown {breakdown:.0f} MV/cm, ratio {field/breakdown:.3f}")
print(f"barrier {barrier_eV} eV, oxide mass {mass_ox} m_e")
print(f"log10 of tunnelling probability {log_tunnel:.0f}")
print(f"mobility {mobility:.0f} cm2/Vs, sheet R {sheet_R*1e-6:.2f} Mohm")
print(f"channel resistance lowers C by 1% at {f_one*1e-3:.0f} kHz")
print(f"attempt rate {attempt_rate:.0e} /s, emission {emission*1e9:.0f} ns")
print(f"omega*emission time at {frequency*1e-3:.0f} kHz: "
      f"{2*np.pi*frequency*emission:.1e}")
print(f"350 K, same gate voltage: C/Ci {x_hot:.4f}, factor {1/(1-x_hot):.1f}")
print("every check passed")
```

It prints:

```
insulator thickness 30 nm, permittivity 8
mass 0.45 m_e, valleys 2, temperature 300 K
tail density at band edge 5.0e+13 /(eV cm2)
tail width 0.10 eV
band density of states 3.760e+14 /(eV cm2)
Ci = 0.2361 uF/cm2
simulated C = 0.2243 uF/cm2, C/Ci = 0.9500
Fermi level from band edge -0.0976 eV
Cs = 4.486 uF/cm2, Cs/Ci = 19.000
first-order factor for C: 20.00, for Ci: -19.00
C read 1% high: Cs = 5.594 uF/cm2, +24.69 %
C read 1% low:  Cs = 3.732 uF/cm2, -16.81 %
Ci taken 1% high: Cs error -15.83 %
Ci taken 1% low:  Cs error +23.75 %
C and Ci both 1% high: Cs error +1.00 %
random-error factor 27.59, sampled 27.57
extraction diverges at C error +5.26 %
total density Cs/e^2 = 2.800e+13 /(eV cm2)
free part 8.431e+12, trap part 1.957e+13 /(eV cm2)
subtraction factor D/(D-D_free) = 1.431
trap density error, fixed energy: +35.3 % (C high)
trap density error, fixed energy: -24.0 % (C low)
energy shift, whole sweep 1% high: -15.52 meV
trap error at shifted label: +75.7 %
--- neglected effects, at this gate voltage only ---
channel 5 um x 20 um
device C = 224.3 fF, 1% of it = 2.24 fF
fringe (border one oxide thickness wide): 1.58 % of C
  Cs error if not removed: +45.1 %
film thickness 0.62 nm, permittivity 6
half film left out: Ci too high by 1.38 %
  Cs error: -20.5 %
band plateau (non-interacting electrons) taken as Ci: Ci error -0.39 %
  Cs error: +8.0 %
thermal broadening changes trap density by +3.8 %
mass taken 10% high: trap density -4.3 %
trapped 2.069e+12, free 2.205e+11 electrons/cm2
insulator voltage 1.554 V, field 0.518 MV/cm
rough breakdown 7 MV/cm, ratio 0.074
barrier 2.5 eV, oxide mass 0.3 m_e
log10 of tunnelling probability -98
mobility 10 cm2/Vs, sheet R 2.83 Mohm
channel resistance lowers C by 1% at 1105 kHz
attempt rate 1e+09 /s, emission 44 ns
omega*emission time at 10 kHz: 2.7e-03
350 K, same gate voltage: C/Ci 0.9519, factor 20.8
every check passed
```
